# Zero-Shift Weight and Bessel Density of Trap-Induced Threshold Drift

## The decision: which law sets the margin

A calculation of bias-temperature instability in small transistors has to turn a mean drift and a spread into a threshold margin. One must decide whether a normal law will serve, or whether the discrete number of charged traps must be kept. In the example below, both laws have the same mean and variance. For the drift alone, the normal law places the 99.9% point at 57 mV, while the trap model places it at 81 mV; the gap narrows sharply once the initial threshold spread is added, as the last section shows. A second decision is whether transistors with no shift belong in the fit. The model gives them a finite probability, which no continuous density can contain. They must be kept when the simple moment formulas below are used; otherwise the law conditioned on a nonzero shift has to be fitted.

## Model and conventions

Let $V\ge 0$ be the magnitude of the threshold change at the moment of reading, relative to the same transistor before stress. The initial threshold variation between transistors is not part of $V$. Let $N$ be the number of traps charged by the stress and still charged at the reading. The assumptions are:

1. $N$ is Poisson distributed with mean $n>0$, so $p_k=P(N=k)=e^{-n}n^k/k!$.
2. Each charged trap adds a shift $U>0$ with density $e^{-u/\eta}/\eta$, whose mean is $\eta$.
3. The shifts are independent of one another and of $N$, and they add:

$$V=\sum_{i=1}^{N}U_i,\qquad V=0\ \text{if}\ N=0.$$

The Poisson assumption has a simple microscopic origin. Suppose the number $M$ of available sites is Poisson with mean $\mu$, and each site is charged independently with probability $q$. Writing $M=k+r$,

$$P(N=k)=\sum_{r\ge0}e^{-\mu}\frac{\mu^{k+r}}{(k+r)!}\,\frac{(k+r)!}{k!\,r!}\,q^k(1-q)^r
=e^{-\mu}\frac{(\mu q)^k}{k!}\,e^{\mu(1-q)}=e^{-\mu q}\frac{(\mu q)^k}{k!}.$$

Thus $n=\mu q$, even when $q$ is not small. If every transistor had the same fixed number of sites, $N$ would be binomial instead.

I use the reduced drift $x=v/\eta$. A density in $v$ is the density in $x$ divided by $\eta$.

## The zero-shift weight

If $N=k\ge1$, the sum is positive with probability one, because an exponential variable has no probability concentrated at zero. Hence $V=0$ requires $N=0$, apart from events of zero probability, and

$$\boxed{P(V=0)=e^{-n}}.$$

This weight does not depend on $\eta$. It would be the same for any law of strictly positive single shifts.

## The density for a given number of traps

Let $g_k(x)$ be the density of the sum of $k$ shifts in units of $\eta$. For one trap $g_1=e^{-x}$. The claim is

$$g_k(x)=\frac{x^{k-1}}{(k-1)!}e^{-x},\qquad k\ge1.$$

It holds for $k=1$. If it holds for $k$, one more independent shift gives the convolution

$$g_{k+1}(x)=\int_0^x \frac{y^{k-1}}{(k-1)!}e^{-y}\,e^{-(x-y)}\,dy
=e^{-x}\int_0^x\frac{y^{k-1}}{(k-1)!}\,dy=\frac{x^k}{k!}e^{-x}.$$

The two exponentials combine into a factor independent of $y$, which leaves a power to integrate. The result is the claim for $k+1$, so the induction is complete.

## The Bessel density

For $v>0$ the term $k=0$ contributes nothing to the density. Averaging $g_k$ over the number of traps gives

$$\eta f(v)=\sum_{k\ge1}p_k\,g_k(x)
=e^{-n-x}\sum_{k\ge1}\frac{n^k x^{k-1}}{k!\,(k-1)!}.$$

Set $k=j+1$ and take out one factor $n$:

$$\eta f(v)=n\,e^{-n-x}\sum_{j\ge0}\frac{(nx)^j}{j!\,(j+1)!}.$$

The modified Bessel function of order one is defined by

$$I_1(z)=\sum_{j\ge0}\frac{(z/2)^{2j+1}}{j!\,(j+1)!}.$$

With $z=2\sqrt{nx}$, the sum in $\eta f$ is $I_1(2\sqrt{nx})/\sqrt{nx}$. Since $n/\sqrt{nx}=\sqrt{n/x}$, restoring $x=v/\eta$ gives

$$\boxed{f(v)=e^{-n-v/\eta}\sqrt{\frac{n}{\eta v}}\;I_1\!\left(2\sqrt{\frac{nv}{\eta}}\right),\qquad v>0}.$$

The prefactor follows from $\eta^{-1}\sqrt{n\eta/v}=\sqrt{n/(\eta v)}$. The apparent singularity at $v=0$ is absent: the $j=0$ term gives $f(0^+)=ne^{-n}/\eta$.

Each $g_k$ integrates to one, so

$$\int_0^\infty f(v)\,dv=\sum_{k\ge1}p_k=1-e^{-n}.$$

The complete law is the weight at zero together with $f$. The density of drift among transistors that did shift is $f/(1-e^{-n})$.

## A transform, the moments and the fit

A single reduced shift has the transform $\int_0^\infty e^{-sx}e^{-x}dx=1/(1+s)$ for $s\ge0$. Independence turns a sum of $k$ shifts into the $k$th power, so

$$E\!\left[e^{-sV/\eta}\right]=\sum_{k\ge0}e^{-n}\frac{1}{k!}\left(\frac{n}{1+s}\right)^k
=\exp\!\left(-\frac{ns}{1+s}\right).$$

As $s\to\infty$, every positive drift is suppressed and zero drift is not. The limit is $e^{-n}$, which recovers the zero-shift weight by another route.

For small $s$ the logarithm is

$$-\frac{ns}{1+s}=-ns+ns^2-ns^3+\cdots .$$

The cumulants $\kappa_m$ of $V/\eta$ are defined by the expansion $-\kappa_1s+\kappa_2s^2/2-\kappa_3s^3/6+\cdots$. Comparison gives $\kappa_1=n$, $\kappa_2=2n$ and $\kappa_3=6n$. Therefore

$$E[V]=n\eta,\qquad \operatorname{Var}V=2n\eta^2,\qquad
\text{skewness}=\frac{6n}{(2n)^{3/2}}=\frac{3}{\sqrt{2n}}.$$

Half the variance comes from the random number of traps and half from the random size of each shift. Dividing variance by mean, and mean squared by variance, gives

$$\eta=\frac{\operatorname{Var}V}{2E[V]},\qquad n=\frac{2E[V]^2}{\operatorname{Var}V}.$$

These moments include the transistors with $V=0$. Leaving those out changes both estimates, as the example shows.

## The probability of exceeding a limit

Consider events in time separated by independent exponential waits of mean one. The number $K$ of events up to $x$ is Poisson with mean $x$. The $k$th event comes after $x$ when fewer than $k$ events have occurred by then. The sum of $k$ reduced shifts has the same law as that waiting time, so

$$P(V>v)=\sum_{k\ge1}p_k\,P(K\le k-1)=P(K<N),$$

where $K$ and $N$ are independent Poisson numbers with means $v/\eta$ and $n$. This form needs no integral of a Bessel function.

It also confirms the density. A Poisson probability obeys $dP(K=j)/dx=P(K=j-1)-P(K=j)$, with the first term absent for $j=0$. Summing from $j=0$ to $k-1$, neighbouring terms cancel and leave $-P(K=k-1)$. Thus

$$-\frac{d}{dx}P(K<N)=\sum_{k\ge1}p_k\,e^{-x}\frac{x^{k-1}}{(k-1)!}=\eta f(v).$$

## When the density has a peak

Write $\eta f=n e^{-n-x}h(nx)$ with

$$h(y)=\sum_{j\ge0}c_jy^j=\frac{I_1(2\sqrt y)}{\sqrt y},\qquad c_j=\frac{1}{j!(j+1)!}.$$

The logarithmic slope in $x$ is $-1+n\,h'(nx)/h(nx)$. Differentiating the series and using $(j+1)c_{j+1}=c_j/(j+2)$,

$$\frac{h'(y)}{h(y)}=\frac{\sum_j c_jy^j\,/(j+2)}{\sum_j c_jy^j}.$$

This is the average of $1/(j+2)$ with weights proportional to $c_jy^j$. Differentiating such an average and multiplying by $y$ gives the covariance of $1/(j+2)$ with $j$. It is negative for $y>0$, because one quantity falls as the other rises. The ratio therefore falls steadily. It starts at $1/2$, and it tends to zero because large $y$ moves the weight to ever larger $j$.

Hence the slope starts at $n/2-1$ and decreases towards $-1$. For $n\le2$ the continuous density falls throughout $v>0$. For $n>2$ it has one interior peak. Since $\sum_j y^j/[j!(j+2)!]=I_2(2\sqrt y)/y$ is $h'(y)$, the peak satisfies

$$\sqrt{\frac nx}\,\frac{I_2(2\sqrt{nx})}{I_1(2\sqrt{nx})}=1.$$

The separate weight at $V=0$ is present on both sides of $n=2$.

## Few traps, many traps and the far tail

For $n\ll1$ and $nx\ll1$, the series gives $h\simeq1$, so $f\simeq(n/\eta)e^{-v/\eta}$ to leading order. Most transistors have no shift, and those that shift usually have one charged trap. However small $n$ is, this form fails once $v$ is comparable with $\eta/n$, where the terms with two or more traps are no longer negligible.

For large $nx$ we need $I_1(z)$ at large $z$. The starting point is

$$I_1(z)=\frac1\pi\int_0^\pi e^{z\cos\theta}\cos\theta\,d\theta .$$

Expanding the exponential and using the average of $\cos^{2j+2}\theta$, which is $(2j+2)!/[2^{2j+2}(j+1)!^2]$, reproduces the defining series. At large $z$ the region near $\theta=0$ dominates. There the integrand is

$$e^{z-z\theta^2/2}\left(1+\frac{z\theta^4}{24}-\frac{\theta^2}{2}+\cdots\right).$$

The Gaussian averages are $\langle\theta^2\rangle=1/z$ and $\langle\theta^4\rangle=3/z^2$, so the bracket becomes $1+1/(8z)-1/(2z)$. With $\int_0^\infty e^{-z\theta^2/2}d\theta=\tfrac12\sqrt{2\pi/z}$,

$$I_1(z)\simeq\frac{e^z}{\sqrt{2\pi z}}\left(1-\frac{3}{8z}\right).$$

Setting $z=2\sqrt{nx}$ and completing the square in $-n-x+2\sqrt{nx}$,

$$\eta f\simeq\frac{n^{1/4}}{2\sqrt\pi\,x^{3/4}}\,e^{-(\sqrt x-\sqrt n)^2}\left(1-\frac{3}{16\sqrt{nx}}\right).$$

Two regimes follow. If $n$ is large and $x-n$ is of order $\sqrt n$, then $\sqrt x-\sqrt n\simeq(x-n)/(2\sqrt n)$. The leading result is $e^{-(x-n)^2/(4n)}/\sqrt{4\pi n}$, a normal density with mean $n$ and variance $2n$. If instead $x\gg n$, the exponent is $-x+2\sqrt{nx}-n$, whose leading term is linear in $x$. A normal density has a quadratic exponent and falls much faster. Agreement near the mean therefore does not justify a normal margin far out in the tail.

## A small silicon transistor

Take a p-channel silicon transistor under negative-bias-temperature stress, with a gate of 60 nm by 30 nm and an SiO₂-like oxide 1.5 nm thick. The round, rough parameters are a charged-trap density of $1.5\times10^{11}\ \mathrm{cm^{-2}}$, a temperature of 398 K and 1.2 V across the oxide. The area is $1.8\times10^{-11}\ \mathrm{cm^2}$, so

$$n=(1.5\times10^{11})(1.8\times10^{-11})=2.7.$$

With relative permittivity 3.9 the gate capacitance is 41.44 aF. One elementary charge spread as a sheet at the channel side of the oxide gives $e/C=3.87$ mV. A real trap acts on an uneven channel current, which is represented here by a chosen factor 1.5. Hence $\eta=5.80$ mV, and

$$P(V=0)=e^{-2.7}=0.0672,$$
$$E[V]=2.7\times5.80=15.7\ \mathrm{mV},\qquad
\sigma=\sqrt{5.4}\times5.80=13.5\ \mathrm{mV}.$$

About one transistor in fifteen shows no shift. Because $n>2$, the density has an interior peak, at 5.35 mV. It is a weak one: the density rises from $0.0313\ \mathrm{mV^{-1}}$ at $0^+$ to $0.0359\ \mathrm{mV^{-1}}$. The skewness is $3/\sqrt{5.4}=1.29$.

The fraction above 50 mV is 2.3%, against 0.54% for the normal law with the same mean and variance. The normal law underestimates this fraction by a factor of 4.3. The 99.9% points are 80.6 mV and 57.3 mV.

A simulation drew each trap separately for 400,000 transistors. Its zero fraction was 0.0670, and its cumulative distribution differed from the formula by at most 0.0012 over the voltages compared. The moment formulas returned $\eta=5.83$ mV and $n=2.69$, within 0.6% of the inputs.

Now leave out the unshifted transistors. The reduced mean becomes $2.7/0.9328=2.8945$, and the reduced mean square becomes $(5.4+2.7^2)/0.9328=13.604$. The reduced variance is then $13.604-2.8945^2=5.23$. The moment formulas would return $\eta=5.80\times5.23/(2\times2.895)=5.24$ mV and $n=2\times2.895^2/5.23=3.2$, about 10% too low and 19% too high. The two errors largely offset in the tail: these values put the 99.9% point at 78.9 mV instead of 80.6 mV. Matching the moments of the conditioned density $f/(1-e^{-n})$ to the shifted transistors alone recovers the true $n$ and $\eta$.

Area gives a second case. At fixed trap density, oxide thickness and enhancement factor, doubling the area doubles $n$ and halves $\eta$. The mean stays at 15.7 mV, $\sigma$ falls by $\sqrt2$ to 9.5 mV, and the zero-shift weight falls to $e^{-5.4}=0.0045$.

## How far the assumptions carry

**Counts.** With 27 sites in every transistor, each charged with probability 0.10, the mean count is still 2.7. The zero-shift weight becomes $0.9^{27}=0.058$, and the 99.9% point falls to 78.5 mV. If instead the mean count itself varies between transistors by 20%, with a gamma distribution, these values become 0.077 and 83.0 mV. For these inputs, either change moves the 99.9% point by about 3%.

**Single shifts.** Replacing the exponential law by a lognormal law of equal mean and variance leaves the mean, the variance and the zero-shift weight of $V$ unchanged. The 99.9% point nevertheless rises to 92.9 mV, or 15%. Two moments of the data do not settle the far tail.

**Resolution.** A reading that cannot distinguish shifts below 1 mV from zero adds a fraction 0.032 of shifted transistors to the true 0.067. The apparent zero fraction is 0.099. Using it in $n=-\ln P(V=0)$ would give 2.3 instead of 2.7.

**Feedback.** Charged traps reduce the gate overdrive, which slows further charging. Take the overdrive as 1.2 V and suppose that the charged number varies as its cube, a rough choice. In classical electrostatics an overdrive equal to the oxide voltage needs a doping near $10^{18}\ \mathrm{cm^{-3}}$; at $5\times10^{18}\ \mathrm{cm^{-3}}$ it is about 0.8 V and the reductions below are about half as large again. If charging followed the oxide voltage instead, the feedback would be far weaker, because in strong inversion an 80 mV sheet shift changes that voltage by only about 5 mV. Applying the final drift throughout the stress, a deliberately strong estimate, lowers the count by 3.9% at the mean drift and by 19% at the 99.9% drift. Independence is thus least secure in the upper tail, where feedback acts to reduce the drift. These percentages are not shifts of the margin: if traps charge at a constant rate multiplied by the cube of the running overdrive ratio, the mean count falls by about 2% and the 99.9% point by about 3 mV.

**Temperature of use.** Let the mean count follow a thermal activation law with a rough energy of 0.08 eV, while voltage, time and $\eta$ are held fixed. At 300 K the mean count is 1.26 and the zero-shift weight is 0.28. Since $n<2$, the interior peak has gone. A distribution measured at 398 K does not keep its shape at 300 K in this model.

**Tunnelling and breakdown.** A semiclassical estimate multiplies the charge $CV_{\rm ox}$, which includes the depletion charge and so overstates the mobile channel charge, by an attempt rate of $5\times10^{13}\ \mathrm{s^{-1}}$ and a transmission $e^{-15.3}$. The exponent assumes a 3.1 eV barrier and a tunnelling mass of 0.4 electron masses. This barrier is roughly that for electrons entering the oxide from silicon. The holes in a p-channel meet a higher one, so at the same mass and attempt rate the estimate overstates their current. The resulting gate current at the stress voltage is 0.55 nA. If it were still flowing at the reading, then against a 200 nA threshold criterion and an ideal subthreshold slope it would shift the reading by 0.09 mV, small beside $\eta$. The threshold is read at a lower oxide voltage, where the same estimate gives a smaller current. The estimate is sensitive to the barrier and the mass through the exponent. The oxide field is 8 MV/cm, two thirds of a rough breakdown field of 12 MV/cm. This ratio gives no failure probability; the drift law describes transistors that have not broken down.

## Beside a real device

The single-trap shift of several millivolts and the few charged traps are rough inputs for a stressed silicon transistor of this area, not values fitted to a measured device. The trap density is meant for the field of 8 MV/cm and should not be carried over to a lower field. Real devices need not follow the exponential law of single shifts, because the effect of a trap depends on its depth and on the local current path. Of the three changes to the count and single-shift laws calculated above, the lognormal single-shift law moves the 99.9% point most, by 12 mV. For this device, a margin based on the Bessel law should therefore be accompanied by a measurement of the single-shift distribution whenever the 99.9% point of the drift itself matters. The initial threshold spread must be included separately. If the initial threshold is independent of the drift, the distribution of their sum is the convolution of the two distributions, and its 99.9% point is not in general the sum of their 99.9% points. For a normal, independent initial spread of 35 mV, a rough size for this area, the 99.9% point of the sum lies 137 mV above the mean initial threshold with the Bessel law, 133 mV with the normal law and 139 mV with lognormal shifts; for 47 mV the values are 170, 167 and 171 mV. For the total threshold the choice of drift law then matters by a few millivolts only, and it becomes decisive only when the initial spread is comparable with or smaller than the spread of the drift. If they are correlated, their joint distribution is needed. The numerical output gives the remaining inputs and values.

## Numbers as computed

```
gate width, length: 60, 30 nm
oxide thickness: 1.5 nm
relative permittivity: 3.9
charged trap density: 1.50e+11 cm^-2
temperature: 398 K
voltage across oxide: 1.2 V
gate capacitance: 41.44 aF
charge-sheet shift: 3.866 mV
enhancement factor: 1.5
mean single shift eta: 5.800 mV
mean trap number n: 2.700
zero-shift weight: 0.06721
continuous weight: 0.93279
density at 0+: 0.03129 mV^-1
mean drift: 15.659 mV
standard deviation: 13.477 mV
skewness: 1.291
peak position: 5.350 mV
density at peak: 0.03587 mV^-1
fraction above 50 mV: 0.02327
same, normal law: 0.00542
99.9% quantile: 80.63 mV
same, normal law: 57.31 mV
simulated devices: 400000
simulated zero fraction: 0.06699
largest CDF difference: 0.00116
eta from simulated moments: 5.833 mV
n from simulated moments: 2.687
fixed sites, occupancy: 27, 0.10
fixed sites, zero weight: 0.05815
fixed sites, 99.9% quantile: 78.46 mV
relative spread of mean count: 0.20
spread mean, zero weight: 0.07700
spread mean, 99.9% quantile: 83.00 mV
lognormal shifts, 99.9% quantile: 92.92 mV
voltage resolution: 1.0 mV
real shifts below resolution: 0.03216
rough overdrive power: 3.0
count reduction at mean drift: 3.86 %
count reduction at 99.9% drift: 18.83 %
rough activation energy: 0.08 eV
mean count at 300 K: 1.260
zero weight at 300 K: 0.28359
tunnel barrier: 3.1 eV
oxide tunnel mass: 0.4 electron masses
rough attempt rate: 5.0e+13 s^-1
tunnelling exponent: 15.33
gate tunnelling current: 0.5456 nA
threshold criterion current: 200.0 nA
leakage reading error: 0.0934 mV
oxide field: 8.00 MV/cm
rough breakdown field: 12.0 MV/cm
field / breakdown field: 0.667
```
